\section{Andreev reflection at an ideal normal--superconductor step}

\subsection{Premises and conventions}

Let a normal conductor N fill $x<0$ and a spin-singlet superconductor S fill $x>0$. The following premises define the ideal step.

\begin{enumerate}
\item Both sides have the same isotropic effective mass $m$ and the same chemical potential $\mu$, measured from the band bottom. There is no barrier at $x=0$, and no scattering by disorder.
\item The pair potential is $\Delta(x)=\Delta_0e^{i\varphi}$ for $x>0$ and zero for $x<0$, with constant $\Delta_0>0$ and constant phase $\varphi$.
\item The excitation energy $E\ge 0$ is counted from $\mu$, and both $\Delta_0\ll\mu$ and $E\ll\mu$ hold.
\end{enumerate}

The electron has charge $-e$, with $e>0$. Stationary states vary as $e^{-iEt/\hbar}$. With $h=-\hbar^2\partial_x^2/(2m)-\mu$, the electron amplitude $u$ and the hole amplitude $v$ obey the Bogoliubov--de Gennes equations
\begin{equation}
\begin{pmatrix} h & \Delta\\ \Delta^* & -h\end{pmatrix}
\begin{pmatrix}u\\ v\end{pmatrix}
=E\begin{pmatrix}u\\ v\end{pmatrix}.
\label{eq:bdg}
\end{equation}
They couple an electron of one spin to a hole of the other. The second spin sector differs by $\Delta\to-\Delta$, which shifts $\varphi$ by $\pi$ and leaves all probabilities unchanged. Motion is first taken along $x$. We write $k_F=\sqrt{2m\mu}/\hbar$ and $v_F=\hbar k_F/m$, so that $\mu=\hbar k_Fv_F/2$.

\subsection{Waves on the two sides}

In N the equations decouple. An electron wave has wave number $k_+$ and a hole wave has $k_-$, where
\begin{equation}
k_\pm=k_F\sqrt{1\pm E/\mu}.
\end{equation}
For the hole, $E=\mu-\hbar^2k^2/(2m)$, so its group velocity is $-\hbar k/m$. The wave $e^{ik_-x}$ in the lower component therefore travels to the left. An electron incident from the left gives
\begin{equation}
\psi_N=\begin{pmatrix}1\\0\end{pmatrix}e^{ik_+x}
+b\begin{pmatrix}1\\0\end{pmatrix}e^{-ik_+x}
+a\begin{pmatrix}0\\1\end{pmatrix}e^{ik_-x}.
\label{eq:psin}
\end{equation}
Here $b$ is the amplitude of normal reflection and $a$ that of Andreev reflection.

In S, insert a plane wave $e^{iqx}$ and put $\xi=\hbar^2q^2/(2m)-\mu$. Equation \eqref{eq:bdg} becomes
\begin{equation}
(E-\xi)u=\Delta_0e^{i\varphi}v,\qquad (E+\xi)v=\Delta_0e^{-i\varphi}u .
\end{equation}
Multiplying the two equations gives $E^2=\xi^2+\Delta_0^2$, hence $\xi=\pm\Omega$ with
\begin{equation}
\Omega=\begin{cases}\sqrt{E^2-\Delta_0^2}, & E>\Delta_0,\\[2pt]
 i\sqrt{\Delta_0^2-E^2}, & E<\Delta_0.\end{cases}
\end{equation}
The first equation fixes the ratio $v/u=(E-\xi)e^{-i\varphi}/\Delta_0$. Define
\begin{equation}
\gamma=\frac{E-\Omega}{\Delta_0}.
\end{equation}
Since $(E-\Omega)(E+\Omega)=\Delta_0^2$, the ratio is $\gamma e^{-i\varphi}$ for $\xi=\Omega$ and $\gamma^{-1}e^{-i\varphi}$ for $\xi=-\Omega$.

The wave numbers follow from $\xi=\pm\Omega$ as
\begin{equation}
q_\pm=k_F\sqrt{1\pm\Omega/\mu}\simeq k_F\pm\frac{\Omega}{\hbar v_F}.
\label{eq:q}
\end{equation}
Above the gap the group velocity is $(\xi/E)\,\hbar q/m$. The waves that leave the interface are thus $e^{iq_+x}$ with $\xi=\Omega$ and $e^{-iq_-x}$ with $\xi=-\Omega$. Below the gap the same two waves are the ones that decay for $x\to\infty$, because the exponents $iq_+x$ and $-iq_-x$ both contain $i\Omega x/(\hbar v_F)$, which is real and negative. One form therefore covers both energy ranges:
\begin{equation}
\psi_S=c\begin{pmatrix}1\\ \gamma e^{-i\varphi}\end{pmatrix}e^{iq_+x}
+d\begin{pmatrix}\gamma\\ e^{-i\varphi}\end{pmatrix}e^{-iq_-x}.
\label{eq:psis}
\end{equation}

\subsection{Matching}

All potentials are finite at $x=0$. Integrating \eqref{eq:bdg} over a vanishing interval around the step shows that $\psi$ and $\partial_x\psi$ are continuous. The four conditions are
\begin{align}
1+b&=c+\gamma d, \label{eq:m1}\\
a&=(\gamma c+d)e^{-i\varphi}, \label{eq:m2}\\
k_+(1-b)&=q_+c-q_-\gamma d, \label{eq:m3}\\
k_-a&=(q_+\gamma c-q_-d)e^{-i\varphi}. \label{eq:m4}
\end{align}
To leading order in $\Delta_0/\mu$ and $E/\mu$ every wave number in the last two lines equals $k_F$, so they reduce to $1-b=c-\gamma d$ and $a=(\gamma c-d)e^{-i\varphi}$. Comparison of the second of these with \eqref{eq:m2} gives $d=0$. Adding the first to \eqref{eq:m1} gives $c=1$, and then $b=0$. The result is
\begin{equation}
\boxed{\,a=\gamma e^{-i\varphi}=\frac{E-\Omega}{\Delta_0}\,e^{-i\varphi},\qquad b=0.\,}
\label{eq:main}
\end{equation}

For $E<\Delta_0$, set $E/\Delta_0=\cos\theta$ with $0<\theta\le\pi/2$. Then $\gamma=\cos\theta-i\sin\theta$, and
\begin{equation}
a=\exp\!\left[-i\arccos(E/\Delta_0)-i\varphi\right],\qquad |a|^2=1 .
\label{eq:sub}
\end{equation}
For $E>\Delta_0$ the factor $\gamma$ is real, and the Andreev probability is
\begin{equation}
A(E)=\frac{\bigl(E-\sqrt{E^2-\Delta_0^2}\bigr)^2}{\Delta_0^2}
=\frac{\Delta_0^2}{\bigl(E+\sqrt{E^2-\Delta_0^2}\bigr)^2}.
\label{eq:above}
\end{equation}
Both forms give $A=1$ at $E=\Delta_0$.

\paragraph{The first correction.} The size of the discarded normal reflection follows from the next order. Put $\varepsilon=E/\mu$, $\delta=\Delta_0/\mu$, $\omega=\Omega/\mu$, and measure wave numbers in units of $k_F$, so that $k_\pm\simeq1\pm\varepsilon/2$ and $q_\pm\simeq1\pm\omega/2$. Eliminating $a$ from \eqref{eq:m2} and \eqref{eq:m4} gives
\begin{equation}
(k_-+q_-)d=(q_+-k_-)\gamma c
\quad\Rightarrow\quad
d\simeq\frac{\gamma(\varepsilon+\omega)}{4}=\frac{\delta}{4}.
\end{equation}
Eliminating $b$ from \eqref{eq:m1} and \eqref{eq:m3} gives
\begin{equation}
2k_+=(k_++q_+)c+(k_+-q_-)\gamma d .
\end{equation}
The last term is of second order, so $c\simeq1+(\varepsilon-\omega)/4=1+\gamma\delta/4$. Equation \eqref{eq:m1} then yields
\begin{equation}
b=c+\gamma d-1\simeq\frac{\gamma\Delta_0}{2\mu}.
\label{eq:b}
\end{equation}
Because $|\gamma|\le1$, the leading normal-reflection probability is at most $(\Delta_0/2\mu)^2$.

\paragraph{Oblique incidence.} The step is invariant along $y$, so $k_y$ is conserved. Replace $\mu$ by $\mu_x=\mu-\hbar^2k_y^2/(2m)$ and $v_F$ by $v_x=\sqrt{2\mu_x/m}$. The derivation is unchanged if $\Delta_0\ll\mu_x$ and $E\ll\mu_x$. The reflected hole has, to leading order, the wave vector of the incident electron. Since its velocity is $-\hbar\mathbf k/m$, both velocity components are reversed.

\subsection{Conservation of excitations and conversion of charge}

The time-dependent form of \eqref{eq:bdg} gives
\begin{align}
\partial_t|u|^2&=-\frac{\hbar}{m}\partial_x\,\mathrm{Im}(u^*\partial_xu)+\frac2\hbar\,\mathrm{Im}(u^*\Delta v),\\
\partial_t|v|^2&=+\frac{\hbar}{m}\partial_x\,\mathrm{Im}(v^*\partial_xv)-\frac2\hbar\,\mathrm{Im}(u^*\Delta v).
\end{align}
In the sum the pair terms cancel. In a stationary state the excitation current
\begin{equation}
J=\frac{\hbar}{m}\,\mathrm{Im}(u^*\partial_xu-v^*\partial_xv)
\end{equation}
is therefore independent of $x$. In N, \eqref{eq:main} gives $J=v_F(1-|\gamma|^2)$ to leading order. Below the gap this vanishes, in accord with the decay of $\psi_S$. Above the gap the fraction $1-A$ of the incident excitations is transmitted.

In the difference of the two balance equations the pair terms add. With
\begin{equation}
P=\frac{\hbar}{m}\,\mathrm{Im}(u^*\partial_xu+v^*\partial_xv),
\qquad
\partial_xP=\frac4\hbar\,\mathrm{Im}(u^*\Delta v),
\label{eq:source}
\end{equation}
the charge current carried by the excitation is $-eP$. Below the gap, \eqref{eq:q} and \eqref{eq:psis} with $c=1$, $d=0$ give
\begin{equation}
|u|=|v|=e^{-x/\ell},\qquad
\ell(E)=\frac{\hbar v_F}{\sqrt{\Delta_0^2-E^2}} .
\label{eq:ell}
\end{equation}
The length $\ell$ refers to the amplitude; the probability density decays over $\ell/2$. To leading order $P=2v_Fe^{-2x/\ell}$, while the right side of \eqref{eq:source} is $-(4/\hbar)\sqrt{\Delta_0^2-E^2}\,e^{-2x/\ell}=-(4v_F/\ell)e^{-2x/\ell}$. The two sides agree. At the interface the charge current $-eP$ carried by the excitation is that of two electron charges per incident electron, and deep in S it is zero. Total charge is conserved when the pair potential is self-consistent, so the condensate takes up the difference: each incident subgap electron adds one pair, of charge $-2e$.

\subsection{Conductance and heat}

Let N be a reservoir at zero temperature whose electrochemical potential lies $eV>0$ above that of S. The incident excitations are then electrons with $0<E<eV$. Each of the $M$ transverse modes supplies $dE/h_P$ electrons per unit time and per spin, where $h_P=2\pi\hbar$. An incident electron and the hole that returns from it carry charge current in the same direction, so the transferred charge has magnitude $e(1+A)$. With two spins,
\begin{equation}
I=\frac{2eM}{h_P}\int_0^{eV}\bigl[1+A(E)\bigr]dE,\qquad
\frac{dI}{dV}=G_N\bigl[1+A(eV)\bigr],\qquad G_N=\frac{2e^2M}{h_P}.
\label{eq:cond}
\end{equation}
For $\Delta_0\to0$ at fixed $E>0$, \eqref{eq:above} gives $A\to0$, so $G_N$ is the conductance of the same contact in the normal state. For $eV<\Delta_0$ one has $A=1$ and $dI/dV=2G_N$: the subgap conductance is doubled.

The part above the gap can be integrated with $E=\Delta_0\cosh s$, for which $A=e^{-2s}$:
\begin{equation}
\int_{\Delta_0}^{\infty}A\,dE=\Delta_0\int_0^\infty e^{-2s}\sinh s\,ds
=\frac{\Delta_0}{2}\Bigl(1-\frac13\Bigr)=\frac{\Delta_0}{3}.
\label{eq:int}
\end{equation}
Together with the subgap part $\Delta_0$ this gives, for $\Delta_0\ll eV\ll\mu$, the excess current $I-G_NV\to4G_N\Delta_0/(3e)$.

Energy behaves differently from charge. The incident electron brings the energy $E$ to the interface, and the hole takes the same $E$ away. The net energy delivered, counted from the chemical potential of S, is $E(1-A)$, which is zero below the gap. For an incident hole, the solution $c=0$, $d=e^{i\varphi}$ of the leading-order matching gives the electron amplitude $\gamma e^{i\varphi}$ and hence the same probability. Subgap excitations of either kind carry charge through the step but no heat.

\subsection{Illustration: transverse focusing in a two-dimensional channel}

Consider a model semiconductor channel in the plane $(x,y)$ with one parabolic, spin-degenerate band. A superconducting contact film covers the half $x>0$ and induces there the pair potential of premise 2. Two point openings in the edge $x=0$, the emitter at $y=0$ and the collector at $y=-L$, connect to the uncovered half. A field $B$ along $z$ acts for $x<0$ and is taken to vanish for $x>0$. The vector potential $A_y=Bx$ for $x<0$, $A_y=0$ for $x>0$, is zero at the step, so the matching above applies there at normal incidence.

The semiclassical Hamiltonians of electron and hole are
\begin{equation}
H_e=\frac{(\mathbf p+e\mathbf A)^2}{2m}-\mu,\qquad
H_h=\mu-\frac{(\mathbf p-e\mathbf A)^2}{2m}.
\end{equation}
For the hole, $\dot{\mathbf r}=-(\mathbf p-e\mathbf A)/m$, and Hamilton's equations give $d(\mathbf p-e\mathbf A)/dt=e\,\dot{\mathbf r}\times\mathbf B$. Hence $m\ddot{\mathbf r}=-e\,\dot{\mathbf r}\times\mathbf B$, which is also the equation for the electron. Both circle in the same sense.

An electron emitted along $-x$ completes a semicircle and meets the edge at normal incidence, displaced along $-y$ by $2\hbar k_+/(eB)$. The Andreev hole starts there along $-x$ and is displaced by a further $2\hbar k_-/(eB)$ in the same direction. Since $\sqrt{1+\varepsilon}+\sqrt{1-\varepsilon}=2-\varepsilon^2/4+\dots$, the terms linear in $\varepsilon=E/\mu$ cancel, and the hole reaches the collector when
\begin{equation}
B=\frac{4\hbar k_F}{eL}.
\label{eq:focus}
\end{equation}
Suppose that the emitter sends a narrow beam along $-x$ and that the collector absorbs whatever arrives. At zero temperature a small increase of the emitter bias at $eV=E$ adds electrons of energy $E$. The arriving holes have the opposite charge, so the ratio of the added currents is
\begin{equation}
\frac{dI_c}{dI_e}=-A(E).
\label{eq:ratio}
\end{equation}

The model parameters are an assumed sheet density $n$ of 10¹² cm$^{-2}$, an assumed effective mass of 0.04 free-electron masses and an assumed induced gap $\Delta_0$ of 0.5 meV. The openings are 20000 nm apart. In two dimensions with spin degeneracy $k_F=\sqrt{2\pi n}$, which gives $\mu$ = 59.8 meV and $v_F$ = 7.25 × 10⁵ m/s. The ratio $\Delta_0/\mu$ is 0.00835, and \eqref{eq:b} bounds the leading normal-reflection probability by 1.74 × 10⁻⁵. Equation \eqref{eq:focus} gives a focusing field of 0.0330 T.

For electrons injected at 0.25 meV, below the gap, the Andreev phase $\arccos(E/\Delta_0)$ is 1.05 rad and the amplitude decays in the covered region over 1100 nm. The current ratio is $-1$: the collector signal is fully inverted. For electrons injected at 0.75 meV, above the gap, \eqref{eq:above} gives $A$ = 0.146, so the ratio is $-A$ = −0.146. The remaining fraction 0.854 of these electrons enters the covered region as excitations. The second-order shift of the landing point, $LE^2/(8\mu^2)$, is 0.393 nm at this energy.